# Stable Lambin–Vigneron tetrahedron weights for the complex Green function: a program that tests the result

```python
"""Analytic tetrahedron weights for the complex Green function.

Result under test: for a band e(k) and a matrix element F(k), both linear in a
tetrahedron with corner energies e_1..e_4, the average of F/(z-e) is
sum_i w_i F_i, where w_i = Phi[u_1,u_2,u_3,u_4,u_i] is a divided difference of
Phi(u) = u^3 ln u, u_j = z-e_j, Im z >= 0 (real z means z+i0).
For distinct corners this equals the Lambin-Vigneron closed form.
The stable algorithm mixes the divided-difference recursion (wide node sets)
with a Taylor series about the midpoint (narrow node sets).
Energies are in units of J, Green functions in 1/J; the lattice example has
e(k) = J (cos kx + cos ky + cos kz).
"""
from itertools import permutations
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.special import i0e, jv

SERIES_TERMS = 54
MAX_RATIO = 0.5


def upper_log(u):
    """Logarithm in the closed upper half plane; negative u gets +i pi."""
    return np.log(np.abs(u)) + 1j * np.arctan2(np.abs(u.imag), u.real)


def midpoint_series(centre, offsets, terms=SERIES_TERMS):
    """Divided difference of u^3 ln u at nodes centre+offsets."""
    order = offsets.shape[1] - 1
    zero = centre == 0
    if order >= 3 and zero.any():
        raise ValueError("three or more corners coincide with real z")
    safe = np.where(zero, 1.0, centre)
    ratio = offsets / safe[:, None]
    homogeneous = np.zeros((terms, len(centre)), complex)
    homogeneous[0] = 1.0
    for column in ratio.T:
        for m in range(1, terms):
            homogeneous[m] += column * homogeneous[m - 1]
    log_c = upper_log(safe)
    low = [log_c, 3 * log_c + 1, 3 * log_c + 2.5, log_c + 11 / 6]
    total = np.zeros(len(centre), complex)
    for m in range(terms):
        p = order + m
        if p < 4:
            coefficient = low[p]
        else:
            coefficient = 6 * (-1) ** p / (p * (p - 1) * (p - 2) * (p - 3))
        total += coefficient * homogeneous[m]
    return np.where(zero, 0.0, safe ** (3 - order) * total)


def divided_difference(z, nodes):
    """Fourth divided difference for sorted node energies, shape (N,5)."""
    u = np.asarray(z, complex).reshape(-1, 1) - nodes
    scale = np.abs(u).max(axis=1)
    if (scale == 0).any():
        raise ValueError("all corners coincide with real z")
    u = u / scale[:, None]
    safe = np.where(u == 0, 1.0, u)
    start = u ** 3 * upper_log(safe)
    table = [start[:, j] for j in range(5)]
    for order in range(1, 5):
        new_table = []
        for j in range(5 - order):
            gap = (nodes[:, j + order] - nodes[:, j]) / scale
            centre = 0.5 * (u[:, j] + u[:, j + order])
            near = 0.5 * gap <= MAX_RATIO * np.abs(centre)
            far = ~near
            value = np.empty(len(nodes), complex)
            value[far] = (table[j][far] - table[j + 1][far]) / gap[far]
            if near.any():
                steps = nodes[near, j:j + order + 1] - nodes[near, j:j + 1]
                offsets = 0.5 * gap[near, None] - steps / scale[near, None]
                value[near] = midpoint_series(centre[near], offsets)
            new_table.append(value)
        table = new_table
    return table[0] / scale


def stable_weights(z, corners):
    corners = np.atleast_2d(np.asarray(corners, float))
    columns = []
    for i in range(4):
        nodes = np.sort(np.hstack([corners, corners[:, i:i + 1]]), axis=1)
        columns.append(divided_difference(z, nodes))
    return np.array(columns).T


def closed_weights(z, e, log):
    """Closed form; e holds four numbers or four arrays."""
    result = []
    for i in range(4):
        product = 1
        for k in range(4):
            if k != i:
                product = product * (e[k] - e[i])
        weight = (z - e[i]) ** 2 / product
        for j in range(4):
            if j == i:
                continue
            product = e[i] - e[j]
            for k in range(4):
                if k != j:
                    product = product * (e[k] - e[j])
            weight = weight + (z - e[j]) ** 3 * log((z - e[j]) / (z - e[i])) / product
        result.append(weight)
    return result


def precise_weights(z, corners):
    """180-digit closed form; a 1e-30 shift separates equal corners."""
    with mp.workdps(180):
        e = [mp.mpf(float(x)) + j * mp.mpf(10) ** (-30)
             for j, x in enumerate(corners)]
        z_mp = mp.mpc(float(z.real), float(z.imag))
        return np.array([complex(w) for w in closed_weights(z_mp, e, mp.log)])


def relative_error(trial, reference):
    return float(np.max(np.abs(trial - reference) / np.abs(reference)))


def quadrature_weights(z, corners, points=40):
    """Direct integration of the definition over barycentric coordinates."""
    x, g = np.polynomial.legendre.leggauss(points)
    x, g = 0.5 * (x + 1), 0.5 * g
    a, b, c = np.meshgrid(x, x, x, indexing="ij")
    measure = 6 * a ** 2 * b * np.einsum("i,j,k->ijk", g, g, g)
    bary = [1 - a, a * (1 - b), a * b * (1 - c), a * b * c]
    energy = sum(l * e for l, e in zip(bary, corners))
    return np.array([np.sum(measure * l / (z - energy)) for l in bary])


# Definition against both formulas, with distinct and degenerate corners
z_test = 0.1 + 0.4j
distinct = [-0.5, 0.1, 0.4, 0.9]
direct = quadrature_weights(z_test, distinct)
closed = np.array(closed_weights(z_test, distinct, np.log))
error_closed = relative_error(closed, direct)
assert error_closed < 1e-10
error_definition = 0.0
for case in [distinct, [-0.5, 0.2, 0.2, 0.9], [0.2, 0.2, 0.2, 0.9],
             [-0.3, -0.3, 0.7, 0.7], [0.3, 0.3, 0.3, 0.3]]:
    error_definition = max(error_definition, relative_error(
        stable_weights(z_test, case)[0], quadrature_weights(z_test, case)))
assert error_definition < 1e-10
print(f"closed form vs quadrature, max rel. error: {error_closed:.1e}")
print(f"stable form vs quadrature, 5 cases, max rel. error: {error_definition:.1e}")

# Random clustered corners, with z from very near to very far
rng = np.random.default_rng(7)
number = 400
corner_set = np.empty((number, 4))
z_set = np.empty(number, complex)
for n in range(number):
    centres = rng.uniform(-1, 1, 2)
    width = 10 ** rng.uniform(-16, 0)
    corner_set[n] = centres[rng.integers(0, 2, 4)] + width * rng.uniform(-1, 1, 4)
    angle = rng.uniform(0.05, np.pi - 0.05)
    z_set[n] = corner_set[n, 0] + 10 ** rng.uniform(-8, 2) * np.exp(1j * angle)
random_weights = stable_weights(z_set, corner_set)
error_random = max(relative_error(random_weights[n],
                   precise_weights(z_set[n], corner_set[n])) for n in range(number))
assert error_random < 1e-12
print(f"stable form, {number} random clustered cases, max rel. error: {error_random:.1e}")

# Remainder of the midpoint series at the switching ratio
nodes = np.array([[-0.5, -0.5, 0.1, 0.3, 0.5]])
reference = precise_weights(1j, [-0.5, 0.1, 0.3, 0.5])[0]
for terms in (8, 16):
    remainder = abs(midpoint_series(np.array([1j]), -nodes, terms)[0] - reference)
    bound = 0.25 * 0.5 ** terms / (1 - 0.5)
    assert remainder <= bound
    print(f"series, {terms} terms, ratio 0.5: error {remainder:.2e}, bound {bound:.2e} 1/J")

# Real-axis limit against the B-spline density and its principal value
spline = BSpline.basis_element(distinct, extrapolate=False)
norm = 3 / (distinct[-1] - distinct[0])


def density(x):
    return norm * float(np.nan_to_num(spline(x)))


for energy in (-0.2, 0.25, 0.7):
    total = stable_weights(energy + 0j, distinct)[0].sum()
    principal = -quad(density, distinct[0], distinct[-1], weight="cauchy",
                      wvar=energy, limit=300)[0]
    assert abs(-total.imag / np.pi - density(energy)) < 1e-11
    assert abs(total.real - principal) < 1e-6
    print(f"z={energy:.2f}J+i0: Re sum w {total.real:.6f}, DOS {-total.imag/np.pi:.6f} 1/J")

# One tetrahedron whose corners close up; the closed-form error is compared
# with the rounding estimate eps |u|^3 / (gap^p * distances * |w|), p close corners
z_one = 0.1 + 0.05j
close_energy, low_energy, high_energy = 0.2, -0.5, 0.9
print("corners pair (-0.5,0.2,0.2+d,0.9)J, triple (0.2,0.2+d,0.2+2d,0.9)J, z=(0.1+0.05i)J")
for gap in (1e-2, 1e-4, 1e-6, 1e-8):
    pair = [low_energy, close_energy, close_energy + gap, high_energy]
    triple = [close_energy, close_energy + gap, close_energy + 2 * gap, high_energy]
    upper_distance = high_energy - close_energy
    lower_distance = close_energy - low_energy
    for name, case, power, distances in (
            ("pair", pair, 2, upper_distance * lower_distance),
            ("triple", triple, 3, upper_distance)):
        exact = precise_weights(z_one, case)
        closed_error = relative_error(np.array(closed_weights(z_one, case, np.log)), exact)
        stable_error = relative_error(stable_weights(z_one, case)[0], exact)
        estimate = (np.finfo(float).eps * abs(z_one - close_energy) ** 3
                    / (gap ** power * distances * abs(exact[1])))
        assert stable_error < 1e-12
        if gap <= 1e-4:
            assert 0.01 < closed_error / estimate < 20
        print(f"{name}, d={gap:.0e}J, rel. error: closed {closed_error:.1e}"
              f" (estimate {estimate:.1e}), stable {stable_error:.1e}")
pair_weights = stable_weights(z_one, pair)[0]
for i, weight in enumerate(pair_weights):
    print(f"pair, d=1e-8J: w_{i+1} = {weight.real:.8f} {weight.imag:+.8f}i 1/J")
sum_rule = abs(np.sum(pair_weights * (z_one - np.array(pair))) - 1)
assert sum_rule < 1e-12
print(f"pair, d=1e-8J: |sum w_i(z-e_i)-1| = {sum_rule:.1e}")
far_z = 1000j
far_exact = precise_weights(far_z, distinct)
far_closed = relative_error(np.array(closed_weights(far_z, distinct, np.log)), far_exact)
far_stable = relative_error(stable_weights(far_z, distinct)[0], far_exact)
assert far_stable < 1e-12 and far_closed > 1e-8
print(f"z=1000i J, distinct corners: rel. error closed {far_closed:.1e}, stable {far_stable:.1e}")


def cubic_mesh(n):
    """Corner energies and cos(kx) for six tetrahedra per cube, octant [0,pi]^3."""
    cosine = np.cos(np.linspace(0, np.pi, n + 1))
    ix, iy, iz = (a.ravel() for a in np.meshgrid(*[np.arange(n)] * 3, indexing="ij"))
    energies, factors = [], []
    for path in permutations(range(3)):
        vertex = np.array([1, 0, 0])
        e_corner, f_corner = [], []
        for step in range(4):
            cx, cy, cz = (cosine[i + v] for i, v in zip((ix, iy, iz), vertex))
            e_corner.append(cx + cy + cz)
            f_corner.append(cx)
            if step < 3:
                vertex[path[step]] = 1 - vertex[path[step]]
        energies.append(np.array(e_corner).T)
        factors.append(np.array(f_corner).T)
    return np.vstack(energies), np.vstack(factors)


# Bessel-function references for the simple cubic lattice
z_lattice = 0.5 + 0.3j
x, g = np.polynomial.legendre.leggauss(20)
edges = np.linspace(0, 130, 131)
time = (edges[:-1, None] + 0.5 * (x + 1)).ravel()
gauss = np.tile(0.5 * g, 130)
wave = gauss * np.exp(1j * z_lattice * time)
G_site = -1j * np.sum(wave * jv(0, time) ** 3)
G_slope = np.sum(wave * time * jv(0, time) ** 3)
G_neighbour = -np.sum(wave * jv(1, time) * jv(0, time) ** 2)
assert abs(z_lattice * G_site - 3 * G_neighbour - 1) < 1e-11
G_edge = quad(lambda s: 2 * s * i0e(s * s) ** 3, 0, 1)[0] \
    + quad(lambda s: 2 * s * i0e(s * s) ** 3, 1, np.inf)[0]
print(f"reference G(0), z=(0.5+0.3i)J: {G_site.real:.8f} {G_site.imag:+.8f}i 1/J")
print(f"reference G(100), same z: {G_neighbour.real:.8f} {G_neighbour.imag:+.8f}i 1/J")
print(f"reference G(0), band edge z=3J: {G_edge:.8f} 1/J")

site, site_error, neighbour_error, edge_error, law = {}, {}, {}, {}, {}
for n in (4, 8, 16):
    energy, factor = cubic_mesh(n)
    weights = stable_weights(z_lattice, energy)
    assert np.max(np.abs(np.sum(weights * (z_lattice - energy), axis=1) - 1)) < 1e-11
    site[n] = weights.sum(axis=1).mean()
    neighbour = (weights * factor).sum(axis=1).mean()
    edge = stable_weights(3 + 0j, energy).sum(axis=1).mean().real
    site_error[n] = site[n] - G_site
    neighbour_error[n] = abs(neighbour - G_neighbour)
    edge_error[n] = edge - G_edge
    predicted = (np.pi / n) ** 2 / 12 * (G_site + z_lattice * G_slope)
    law[n] = site_error[n] / predicted
    print(f"n={n}: G(0) = {site[n].real:.6f} {site[n].imag:+.6f}i 1/J,"
          f" |error| {abs(site_error[n]):.2e} 1/J")
    print(f"n={n}: |error|/|h^2 law| {abs(law[n]):.4f}, |error/law - 1| {abs(law[n]-1):.4f}")
    print(f"n={n}: G(100) = {neighbour.real:.6f} {neighbour.imag:+.6f}i 1/J,"
          f" |error| {neighbour_error[n]:.2e} 1/J")
    print(f"n={n}: band edge G(0) = {edge:.6f} 1/J, error {edge_error[n]:.2e} 1/J")
assert abs(law[16] - 1) < 0.15 and abs(law[16] - 1) < abs(law[8] - 1)
assert neighbour_error[8] / neighbour_error[16] > 3
edge_ratio = edge_error[8] / edge_error[16]
assert 1.6 < edge_ratio < 2.6
print(f"band-edge error ratio n=8 to n=16: {edge_ratio:.3f}")
extrapolated = (4 * site[16] - site[8]) / 3
extrapolated_error = abs(extrapolated - G_site)
assert extrapolated_error < abs(site_error[16])
print(f"G(0) extrapolated from n=8,16: {extrapolated.real:.6f} {extrapolated.imag:+.6f}i 1/J,"
      f" |error| {extrapolated_error:.2e} 1/J")

# How often the closed form fails on the finest mesh
with np.errstate(all="ignore"):
    naive = np.array(closed_weights(z_lattice, energy.T, np.log)).T
    deviation = np.max(np.abs(naive - weights) / np.abs(weights), axis=1)
failed = int(np.sum(~(deviation < 1e-6)))
coincident = int(np.sum(np.diff(np.sort(energy, axis=1), axis=1).min(axis=1) < 1e-12))
assert coincident > 0 and failed >= coincident
print(f"n=16: tetrahedra {len(energy)}, with corner gap below 1e-12 J {coincident}")
print(f"n=16: tetrahedra where closed form is off by more than 1e-6: {failed}")
print("PASS")
```

Printed output:

```
closed form vs quadrature, max rel. error: 4.9e-15
stable form vs quadrature, 5 cases, max rel. error: 2.3e-14
stable form, 400 random clustered cases, max rel. error: 2.6e-14
series, 8 terms, ratio 0.5: error 5.99e-06, bound 1.95e-03 1/J
series, 16 terms, ratio 0.5: error 3.82e-09, bound 7.63e-06 1/J
z=-0.20J+i0: Re sum w -2.876960, DOS 0.357143 1/J
z=0.25J+i0: Re sum w 0.273598, DOS 1.763393 1/J
z=0.70J+i0: Re sum w 2.809964, DOS 0.214286 1/J
corners pair (-0.5,0.2,0.2+d,0.9)J, triple (0.2,0.2+d,0.2+2d,0.9)J, z=(0.1+0.05i)J
pair, d=1e-02J, rel. error: closed 9.6e-16 (estimate 4.6e-15), stable 1.9e-15
triple, d=1e-02J, rel. error: closed 1.9e-13 (estimate 3.8e-13), stable 3.6e-15
pair, d=1e-04J, rel. error: closed 2.7e-11 (estimate 4.6e-11), stable 1.7e-15
triple, d=1e-04J, rel. error: closed 1.3e-07 (estimate 3.7e-07), stable 4.4e-15
pair, d=1e-06J, rel. error: closed 3.3e-07 (estimate 4.6e-07), stable 1.7e-15
triple, d=1e-06J, rel. error: closed 2.3e-01 (estimate 3.7e-01), stable 6.6e-15
pair, d=1e-08J, rel. error: closed 5.4e-04 (estimate 4.6e-03), stable 1.3e-15
triple, d=1e-08J, rel. error: closed 8.9e+04 (estimate 3.7e+05), stable 2.3e-15
pair, d=1e-8J: w_1 = 0.19654173 -1.18649692i 1/J
pair, d=1e-8J: w_2 = -0.61288980 -1.23856692i 1/J
pair, d=1e-8J: w_3 = -0.61288981 -1.23856691i 1/J
pair, d=1e-8J: w_4 = -0.67746309 -0.68689976i 1/J
pair, d=1e-8J: |sum w_i(z-e_i)-1| = 1.3e-15
z=1000i J, distinct corners: rel. error closed 1.1e-02, stable 2.2e-16
reference G(0), z=(0.5+0.3i)J: 0.18409189 -0.77127237i 1/J
reference G(100), same z: -0.22552411 -0.11013621i 1/J
reference G(0), band edge z=3J: 0.50546202 1/J
n=4: G(0) = 0.203194 -0.801643i 1/J, |error| 3.59e-02 1/J
n=4: |error|/|h^2 law| 0.9808, |error/law - 1| 0.0368
n=4: G(100) = -0.219303 -0.113288i 1/J, |error| 6.97e-03 1/J
n=4: band edge G(0) = 0.435054 1/J, error -7.04e-02 1/J
n=8: G(0) = 0.188807 -0.779201i 1/J, |error| 9.22e-03 1/J
n=8: |error|/|h^2 law| 1.0087, |error/law - 1| 0.0111
n=8: G(100) = -0.223945 -0.110986i 1/J, |error| 1.79e-03 1/J
n=8: band edge G(0) = 0.466365 1/J, error -3.91e-02 1/J
n=16: G(0) = 0.185252 -0.773247i 1/J, |error| 2.29e-03 1/J
n=16: |error|/|h^2 law| 1.0016, |error/law - 1| 0.0022
n=16: G(100) = -0.225133 -0.110349i 1/J, |error| 4.45e-04 1/J
n=16: band edge G(0) = 0.484860 1/J, error -2.06e-02 1/J
band-edge error ratio n=8 to n=16: 1.898
G(0) extrapolated from n=8,16: 0.184067 -0.771262i 1/J, |error| 2.73e-05 1/J
n=16: tetrahedra 24576, with corner gap below 1e-12 J 3968
n=16: tetrahedra where closed form is off by more than 1e-6: 3976
PASS
```
